**Airy tails and periodic copies of a pinhole**

The program examines the distance $d=\pi^{-4/3}\varepsilon^{-2/3}\lambda/\mathrm{NA}$ at which the envelope of a pinhole's image amplitude falls to a fraction $\varepsilon$ of its peak; $\lambda$ is the wavelength and NA the numerical aperture. It asserts that a direct pupil integral reproduces the Airy amplitude and the envelope coefficient, and that a strict bound holds on a dense grid. For $\varepsilon=0.01$ the output gives $d=4.682\,\lambda/\mathrm{NA}$, while the oscillating amplitude last crosses 1 percent at $4.436\,\lambda/\mathrm{NA}$. A damped sum over the copies in a square lattice is asserted to agree with the count of diffraction orders in the pupil at two periods. That total is 11.44 percent too low at a period of $4.980\,\lambda/\mathrm{NA}$, although each copy contributes less than 1 percent. Further assertions compare pupil integrals with edge-to-mean estimates for polarization, hole size and defocus, and a source average with the formula for partial coherence. The example uses 248 nm and NA 0.60, for which $d$ is 1935 nm.

## Numerical verification

```python
# Result under test: the image amplitude of a pinhole, A(x) = 2 J1(x)/x with
# x = 2 pi NA r / wavelength, has an envelope that falls to a fraction eps at
#     r = pi**(-4/3) * eps**(-2/3) * wavelength/NA   (about 4.7 for eps = 0.01).
# Each copy beyond r is then below eps; the sum over all copies need not be.
# Symbols: p = period in units of wavelength/NA; s, phi = polar pupil coordinates
# (s = 1 at the edge); sigma = source radius relative to the pupil radius.
import numpy as np
from scipy.optimize import brentq
from scipy.special import j1, jvp, jn_zeros

eps = 0.01
wavelength, NA, reduction = 248.0, 0.60, 4.0      # nm, -, -
hole_diameter, defocus, sigma = 100.0, 200.0, 0.5  # nm, nm, -
unit = wavelength / NA
C = 2 * np.sqrt(2 / np.pi)


def airy(x):
    x = np.asarray(x, dtype=float)
    safe = np.where(x == 0, 1.0, x)
    return np.where(x == 0, 1.0, 2 * j1(safe) / safe)


def strip_integral(x, n=2000):
    # pupil integral along strips, with strip position sin(t)
    t = -np.pi / 2 + np.pi * (np.arange(n) + 0.5) / n
    x = np.atleast_1d(x)
    return 2 * np.mean(np.cos(t)**2 * np.cos(x[:, None] * np.sin(t)), axis=1)


# --- amplitude and envelope from the pupil integral ---
x_test = np.linspace(0, 40, 101)
assert np.max(np.abs(strip_integral(x_test) - airy(x_test))) < 1e-10
x_far = np.linspace(300, 300 + 2 * np.pi, 1001)
C_numeric = np.max(np.abs(strip_integral(x_far)) * x_far**1.5)
assert abs(C_numeric / C - 1) < 1e-4


def envelope_distance(fraction):
    return np.pi**(-4 / 3) * fraction**(-2 / 3)


d = envelope_distance(eps)
x_env = 2 * np.pi * d
d_root = brentq(lambda r: C_numeric * (2 * np.pi * r)**-1.5 - eps, 1, 20)
assert abs(d_root / d - 1) < 1e-4

# --- strict bound from the growing energy of sqrt(x) J1(x) ---
x = np.linspace(1.0, 200, 200001)
q = 1 - 0.75 / x**2
u = np.sqrt(x) * j1(x)
du = j1(x) / (2 * np.sqrt(x)) + np.sqrt(x) * jvp(1, x)
energy = du**2 + q * u**2
assert np.all(np.diff(energy) > -1e-12) and np.all(energy < 2 / np.pi)
assert abs(energy[-1] * np.pi / 2 - 1) < 1e-4
assert np.all(np.abs(airy(x)) <= C * x**-1.5 / np.sqrt(q))
x_strict = brentq(lambda v: C * v**-1.5 / np.sqrt(1 - 0.75 / v**2) - eps, 10, 60)

# --- true last crossing of the oscillating amplitude ---
lobes = jn_zeros(2, 20)
heights = np.abs(airy(lobes))
last = np.where(heights > eps)[0][-1]
x_cross = brentq(lambda v: abs(float(airy(v))) - eps,
                 lobes[last], jn_zeros(1, 21)[last + 1])
beyond = np.linspace(x_cross + 1e-6, x_strict, 20001)
assert np.all(np.abs(airy(beyond)) < eps)
assert x_cross < x_env

# --- all copies: direct damped lattice sum against counted orders ---
m = np.arange(-150, 151)
squares = (m[:, None]**2 + m[None, :]**2).ravel()
orders = np.cumsum(np.bincount(squares))[:150**2 + 1]


def total_from_orders(p):
    return orders[int(np.floor(p**2))] / (np.pi * p**2)


k = np.arange(-260, 261)
radius = np.sqrt(k[:, None]**2 + k[None, :]**2)


def total_from_copies(p, width=40.0):
    return np.sum(airy(2 * np.pi * p * radius) * np.exp(-radius**2 / (2 * width**2)))


p_bad = 4.98
totals = [total_from_copies(p) for p in (d, p_bad)]
for p, total in zip((d, p_bad), totals):
    assert abs(total - total_from_orders(p)) < 1e-5
ring = (radius > 50) & (radius <= 200)
absolute_ring = np.sum(np.abs(airy(2 * np.pi * d * radius[ring])))
growth_law = eps * (2 / np.pi) * 4 * np.pi * (np.sqrt(200) - np.sqrt(50))
assert abs(absolute_ring / growth_law - 1) < 0.05

# --- period beyond which the total always stays within eps ---
n = np.arange(22, 150**2)
low = orders[n] / (np.pi * (n + 1)) - 1
high = orders[n] / (np.pi * n) - 1
end_low = np.sqrt(n[low < -eps] + 1.0)
too_high = n[high > eps]
end_high = np.minimum(np.sqrt(orders[too_high] / (np.pi * (1 + eps))),
                      np.sqrt(too_high + 1.0))
p_safe = max(end_low.max(), end_high.max())
gauss_bound = np.sqrt(2) / 150 + 1 / (2 * 150**2)
assert gauss_bound < eps and p_safe < 150
worst = low.min()
p_worst = np.sqrt(n[np.argmin(low)] + 1.0)
assert abs(worst) > high.max()


# --- neglected effects: direct pupil integral against edge/mean weight ---
def disc(n_radial, n_angular):
    g, w = np.polynomial.legendre.leggauss(n_radial)
    s = (g + 1) / 2
    phi = 2 * np.pi * np.arange(n_angular) / n_angular
    S, P = np.meshgrid(s, phi, indexing="ij")
    W = np.repeat((w * s)[:, None], n_angular, axis=1) / n_angular
    return S.ravel(), P.ravel(), W.ravel()


def cosine(s):
    return np.sqrt(1 - (NA * s)**2)


def radiometric(s):
    return np.sqrt(np.sqrt(1 - (NA * s / reduction)**2) / cosine(s))


def field_x(s, phi):
    return radiometric(s) * (np.sin(phi)**2 + cosine(s) * np.cos(phi)**2)


def field_z(s, phi):
    return -radiometric(s) * NA * s * np.cos(phi)


def finite_hole(s, phi):
    return airy(np.pi * hole_diameter * NA * s / wavelength)


def defocused(s, phi):
    return np.exp(2j * np.pi * defocus / wavelength * (cosine(s) - 1))


window = x_env + np.linspace(0, 2 * np.pi, 241)


def tail_factor(weight, peak_weight, direction, mesh):
    s, phi, w = mesh
    peak = abs(np.sum(w * peak_weight(s, phi)))
    wave = np.exp(1j * window[:, None] * (s * np.cos(phi - direction))[None, :])
    field = np.abs(wave @ (w * weight(s, phi)))
    estimate = abs(weight(1.0, direction)) / peak
    return np.max(field * window**1.5) / C / peak, estimate


cases = [("Ex, across polarization", field_x, field_x, np.pi / 2),
         ("Ex, along polarization", field_x, field_x, 0.0),
         ("Ez, along polarization", field_z, field_x, 0.0),
         ("finite hole", finite_hole, finite_hole, 0.0),
         ("defocus", defocused, defocused, 0.0)]
coarse, fine = disc(60, 160), disc(90, 240)
results, mesh_shift = [], 0.0
for name, weight, peak_weight, direction in cases:
    rough, _ = tail_factor(weight, peak_weight, direction, coarse)
    value, estimate = tail_factor(weight, peak_weight, direction, fine)
    mesh_shift = max(mesh_shift, abs(value - rough))
    # the edge estimate omits relative terms of order (few/x)**2
    assert abs(value / estimate - 1) < 0.03, (name, value, estimate)
    results.append((name, value, estimate))
assert mesh_shift < 1e-6

# --- partial coherence: average the intensity over source points ---
s, phi, w = fine
source_phase = np.exp(1j * sigma * window[:, None] * (s * np.cos(phi))[None, :])
intensity = np.abs(1 + airy(window)[:, None] * source_phase)**2 @ w
change = np.max(np.abs(intensity - 1))
coherence_limit = C * (sigma * x_env)**-1.5
change_limit = 2 * eps * coherence_limit + eps**2
# 1 percent margin covers the small excess over the leading-order envelope
assert change < 1.01 * change_limit
formula = 2 * airy(window) * airy(sigma * window) + airy(window)**2
assert np.max(np.abs(intensity - 1 - formula)) < 1e-10

# --- numbers for the text ---
print(f"wavelength = {wavelength:.0f} nm, NA = {NA:.2f}, reduction = {reduction:.0f}")
print(f"wavelength/NA = {unit:.1f} nm")
print(f"amplitude criterion eps = {eps:.2f} of peak")
print(f"envelope coefficient: formula {C:.5f}, pupil integral {C_numeric:.5f}")
print(f"envelope threshold x = {x_env:.3f}")
print(f"envelope distance = {d:.3f} wavelength/NA = {d * unit:.0f} nm")
print(f"strict-bound distance = {x_strict / (2 * np.pi):.4f} wavelength/NA")
print(f"unrounded envelope distance = {d:.4f} wavelength/NA")
print(f"distance for 1% intensity (eps=0.1) = {envelope_distance(0.1):.3f} wavelength/NA")
for i in (last, last + 1):
    print(f"lobe at {lobes[i] / (2 * np.pi):.3f} wavelength/NA: height {100 * heights[i]:.3f} %")
print(f"true last 1% crossing = {x_cross / (2 * np.pi):.3f} wavelength/NA"
      f" = {x_cross / (2 * np.pi) * unit:.0f} nm")
print(f"actual amplitude at envelope distance = {100 * float(airy(x_env)):.3f} %")
for p, total in zip((d, p_bad), totals):
    print(f"period {p:.3f} wavelength/NA = {p * unit:.0f} nm:"
          f" orders {orders[int(p**2)]}, total error {100 * (total - 1):.2f} %")
print(f"worst total error beyond envelope distance = {100 * worst:.2f} %"
      f" just below period {p_worst:.3f} wavelength/NA")
print(f"total always within 1% beyond period {p_safe:.2f} wavelength/NA"
      f" = {p_safe * unit / 1000:.2f} um")
print(f"lattice-count bound at period 150 = {100 * gauss_bound:.3f} %")
print(f"sum of |A|, copies 50 to 200 periods away: {absolute_ring:.3f},"
      f" growth law {growth_law:.3f}")
print(f"hole diameter = {hole_diameter:.0f} nm, defocus = {defocus:.0f} nm, sigma = {sigma:.1f}")
for name, value, estimate in results:
    print(f"tail factor, {name}: integral {value:.3f}, edge/mean {estimate:.3f},"
          f" distance {d * value**(2 / 3):.2f} wavelength/NA")
print(f"largest tail-factor shift on mesh refinement = {mesh_shift:.1e}")
print(f"coherent intensity change limit, one copy = {100 * (2 * eps + eps**2):.2f} %")
print(f"source coherence envelope at envelope distance = {coherence_limit:.4f}")
print(f"partially coherent intensity change: largest {100 * change:.4f} %,"
      f" limit {100 * change_limit:.4f} %")
print("OK")
```

Output:

```
wavelength = 248 nm, NA = 0.60, reduction = 4
wavelength/NA = 413.3 nm
amplitude criterion eps = 0.01 of peak
envelope coefficient: formula 1.59577, pupil integral 1.59577
envelope threshold x = 29.420
envelope distance = 4.682 wavelength/NA = 1935 nm
strict-bound distance = 4.6837 wavelength/NA
unrounded envelope distance = 4.6824 wavelength/NA
distance for 1% intensity (eps=0.1) = 1.009 wavelength/NA
lobe at 4.364 wavelength/NA: height 1.110 %
lobe at 4.865 wavelength/NA: height 0.943 %
true last 1% crossing = 4.436 wavelength/NA = 1834 nm
actual amplitude at envelope distance = -0.365 %
period 4.682 wavelength/NA = 1935 nm: orders 69, total error 0.18 %
period 4.980 wavelength/NA = 2058 nm: orders 69, total error -11.44 %
worst total error beyond envelope distance = -12.15 % just below period 5.000 wavelength/NA
total always within 1% beyond period 25.94 wavelength/NA = 10.72 um
lattice-count bound at period 150 = 0.945 %
sum of |A|, copies 50 to 200 periods away: 0.567, growth law 0.566
hole diameter = 100 nm, defocus = 200 nm, sigma = 0.5
tail factor, Ex, across polarization: integral 1.112, edge/mean 1.113, distance 5.03 wavelength/NA
tail factor, Ex, along polarization: integral 0.892, edge/mean 0.890, distance 4.34 wavelength/NA
tail factor, Ez, along polarization: integral 0.668, edge/mean 0.668, distance 3.58 wavelength/NA
tail factor, finite hole: integral 0.964, edge/mean 0.964, distance 4.57 wavelength/NA
tail factor, defocus: integral 1.050, edge/mean 1.044, distance 4.84 wavelength/NA
largest tail-factor shift on mesh refinement = 4.6e-14
coherent intensity change limit, one copy = 2.01 %
source coherence envelope at envelope distance = 0.0283
partially coherent intensity change: largest 0.0394 %, limit 0.0666 %
OK
```
